# Two Exchange-Coupled Dangling-Bond Spins in a Magnetic Field: a numerical check

```python
"""Two exchange-coupled dangling-bond spins in a magnetic field.

Result under test: H = J S1.S2 + g muB B (S1z + S2z), with J > 0, has a
ground state that changes from singlet to Sz = -1 at Bc = J/(g muB).
J: singlet-triplet gap; g: g factor; muB: Bohr magneton; B: field.
Also tested: a two-orbital electron model (hopping t, repulsion U),
thermal polarisation, and effects that shift or round the crossing.
Internal units: meV, tesla, kelvin. Spins are in units of hbar.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

MU_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
K_B = const.physical_constants["Boltzmann constant in eV/K"][0] * 1e3
HARTREE = const.physical_constants["Hartree energy in eV"][0] * 1e3
B_ATOMIC = const.physical_constants["atomic unit of mag. flux density"][0]
BOHR = const.physical_constants["Bohr radius"][0]

# Model inputs; U, g_par and g_perp are rough values for Si/SiO2 dangling
# bonds, and the separation is an assumed one for a close pair.
# hyperfine_field is a rough 29Si value for a field along the bond, used
# here for all directions although the splitting across the bond is smaller
J = 1.0
g = 2.0
U = 500.0
separation = 1.0e-9
g_par, g_perp = 2.001, 2.009
hyperfine_field = 0.015

# Spin operators for one spin and for the pair
half = [0.5 * np.array([[0, 1], [1, 0]], complex),
        0.5 * np.array([[0, -1j], [1j, 0]]),
        0.5 * np.array([[1, 0], [0, -1]], complex)]
one = np.eye(2)
S1 = [np.kron(s, one) for s in half]
S2 = [np.kron(one, s) for s in half]
Sz = S1[2] + S2[2]
exchange = J * sum(a @ b for a, b in zip(S1, S2))
zeeman = g * MU_B * Sz


def ground_spin(h, spin_z):
    """Expectation value of spin_z in the lowest eigenvector of h."""
    v = np.linalg.eigh(h)[1][:, 0]
    return np.vdot(v, spin_z @ v).real


def switch_field(h_zero, h_per_tesla, spin_z):
    """Bisect for the field at which the ground state acquires spin."""
    low, high = 0.0, 20.0
    assert ground_spin(h_zero, spin_z) > -0.5
    assert ground_spin(h_zero + high * h_per_tesla, spin_z) < -0.5
    for _ in range(34):
        mid = 0.5 * (low + high)
        if ground_spin(h_zero + mid * h_per_tesla, spin_z) < -0.5:
            high = mid
        else:
            low = mid
    return 0.5 * (low + high)


def minimum_gap(hamiltonian):
    """Smallest distance of the two lowest levels near the crossing."""
    def gap(field):
        e = np.linalg.eigvalsh(hamiltonian(field))
        return e[1] - e[0]
    found = minimize_scalar(gap, bounds=(8.0, 9.3), method="bounded",
                            options={"xatol": 1e-7})
    return found.x, found.fun


# Levels and switching field of the spin model
Bc = J / (g * MU_B)
level_table = []
for field in (0.0, 4.0, Bc, 12.0):
    computed = np.linalg.eigvalsh(exchange + field * zeeman)
    formula = [-0.75 * J] + [0.25 * J + m * g * MU_B * field
                            for m in (-1, 0, 1)]
    assert np.allclose(computed, sorted(formula), atol=1e-12)
    level_table.append((field, formula))
Bc_spin = switch_field(exchange, zeeman, Sz)
assert abs(Bc_spin - Bc) < 1e-7
assert abs(ground_spin(exchange + (Bc + 0.01) * zeeman, Sz) + 1) < 1e-10
assert abs(ground_spin(exchange + (Bc - 0.01) * zeeman, Sz)) < 1e-10
# With g = 2 the field and gap have the same value in atomic units
assert abs(J / HARTREE * B_ATOMIC / Bc - 1) < 1e-7

# Two-orbital electron model, built from fermion operators
t = 0.5 * np.sqrt(J * (J + U))
lower = np.array([[0, 1], [0, 0]], float)
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else lower if k == mode else one
        result = np.kron(result, factor)
    return result


c = [annihilator(k) for k in range(4)]  # 1 up, 1 down, 2 up, 2 down
n = [a.T @ a for a in c]
two_electrons = np.flatnonzero(np.isclose(np.diag(sum(n)), 2))
block = np.ix_(two_electrons, two_electrons)
hop = c[0].T @ c[2] + c[1].T @ c[3]
double = n[0] @ n[1] + n[2] @ n[3]
h_electron = (-t * (hop + hop.T) + U * double)[block]
sz_electron = (0.5 * (n[0] - n[1] + n[2] - n[3]))[block]
e_el, v_el = np.linalg.eigh(h_electron)
gap_electron = e_el[1] - e_el[0]
assert abs(gap_electron - J) < 1e-9
assert abs(0.5 * (np.sqrt(U**2 + 16 * t**2) - U) - gap_electron) < 1e-9
ionic = v_el[:, 0] @ double[block] @ v_el[:, 0]
assert abs(ionic - J / (U + 2 * J)) < 1e-10
Bc_electron = switch_field(h_electron, g * MU_B * sz_electron, sz_electron)
assert abs(Bc_electron - Bc) < 1e-7


# Thermal polarisation from all levels
def polarisation(field, temperature):
    e, v = np.linalg.eigh(exchange + field * zeeman)
    weight = np.exp(-(e - e[0]) / (K_B * temperature))
    spin = np.einsum("ia,ij,ja->a", v.conj(), Sz, v).real
    return -(weight @ spin) / weight.sum()


thermal = []
for temperature in (0.1, 4.2, 300.0):
    for field in (3.0, Bc, 12.0):
        b = g * MU_B * field / (K_B * temperature)
        closed = 2 * np.sinh(b) / (1 + 2 * np.cosh(b)
                                   + np.exp(J / (K_B * temperature)))
        # Near an exact crossing, roundoff may mix degenerate vectors
        assert abs(polarisation(field, temperature) - closed) < 1e-9
    thermal.append((temperature, polarisation(Bc, temperature)))
cold = 0.1
B10 = brentq(lambda x: polarisation(x, cold) - 0.1, 7, 10)
B90 = brentq(lambda x: polarisation(x, cold) - 0.9, 7, 10)
width = B90 - B10
assert abs(width - 2 * np.log(9) * K_B * cold / (g * MU_B)) < 1e-7

# Tilted axial g tensors: field along the bisector of two bond axes
tilt = 0.5 * np.arccos(1 / 3)
tilted_zeeman = np.zeros((4, 4), complex)
for sign, spin in ((1, S1), (-1, S2)):
    axis = np.array([sign * np.sin(tilt), 0, np.cos(tilt)])
    tensor = g_perp * np.eye(3) + (g_par - g_perp) * np.outer(axis, axis)
    tilted_zeeman += MU_B * sum(tensor[2, k] * spin[k] for k in range(3))
B_tilt, gap_tilt = minimum_gap(lambda x: exchange + x * tilted_zeeman)
g_along = g_par * np.cos(tilt)**2 + g_perp * np.sin(tilt)**2
delta_h = abs(g_perp - g_par) * np.sin(2 * tilt) * MU_B * B_tilt
assert abs(B_tilt - J / (g_along * MU_B)) < 1e-3
assert abs(gap_tilt / (delta_h / np.sqrt(2)) - 1) < 0.01
spin_tilt = ground_spin(exchange + B_tilt * tilted_zeeman, Sz)
assert abs(spin_tilt + 0.5) < 0.01

# Transverse antisymmetric exchange, estimated from the g anisotropy
D = abs(g_perp - g_par) / g * J
cross_x = S1[1] @ S2[2] - S1[2] @ S2[1]
_, gap_D = minimum_gap(lambda x: exchange + D * cross_x + x * zeeman)
assert abs(gap_D / (D / np.sqrt(2)) - 1) < 0.01

# One spin-1/2 nucleus on site 1; nuclear Zeeman energy is left out
A = g * MU_B * hyperfine_field
contact = A * sum(np.kron(S1[k], half[k]) for k in range(3))
total_z = np.kron(Sz, one) + np.kron(np.eye(4), half[2])
sector = np.flatnonzero(np.isclose(np.diag(total_z).real, -0.5))
_, gap_A = minimum_gap(lambda x: (
    np.kron(exchange + x * zeeman, one) + contact)[np.ix_(sector, sector)])
assert abs(gap_A / (A / np.sqrt(2)) - 1) < 0.01

# Magnetic dipole coupling, pair axis along and across the field
mu_joule = const.physical_constants["Bohr magneton"][0]
dipole = (const.mu_0 * (g * mu_joule)**2
          / (4 * np.pi * separation**3) / const.e * 1e3)
shifts = []
for k, cosine in ((2, 1.0), (0, 0.0)):
    h_dip = dipole * (exchange / J - 3 * S1[k] @ S2[k])
    shift = switch_field(exchange + h_dip, zeeman, Sz) - Bc
    expected = dipole * (1 - 3 * cosine**2) / (4 * g * MU_B)
    assert abs(shift - expected) < 1e-6
    shifts.append(shift)

# Diamagnetic energy scale at half the separation from the centre
radius = separation / 2
diamagnetic = ((const.e * Bc * radius)**2 / (8 * const.m_e)
               / const.e * 1e3)
dia_atomic = (Bc / B_ATOMIC * radius / BOHR)**2 / 8 * HARTREE
assert abs(diamagnetic / dia_atomic - 1) < 1e-6

print(f"Input gap J = {J:.3f} meV; g = {g:.3f}")
print(f"Bohr magneton = {MU_B:.7f} meV/T")
print(f"Zeeman energy per tesla, g muB = {g * MU_B:.6f} meV/T")
print(f"Crossing field from formula = {Bc:.4f} T")
print(f"Crossing field, spin diagonalisation = {Bc_spin:.4f} T")
print(f"Crossing field, electron model = {Bc_electron:.4f} T")
print(f"J in atomic units = {J / HARTREE:.6e} hartree")
print(f"Atomic unit of magnetic field = {B_ATOMIC:.6e} T")
print("Levels in meV: singlet, triplet m=-1, m=0, m=+1")
for field, values in level_table:
    print(f"  B = {field:.4f} T: " + ", ".join(f"{e:.4f}" for e in values))
print(f"Rough input U = {U / 1e3:.3f} eV")
print(f"Hopping giving the chosen J: t = {t:.3f} meV")
print(f"Electron-model gap = {gap_electron:.6f} meV")
print(f"Doubly occupied weight in singlet = {100 * ionic:.3f} percent")
print(f"Temperature equivalent J/k = {J / K_B:.3f} K")
for temperature, value in thermal:
    print(f"Polarisation -<Sz> at Bc, {temperature:.1f} K = {value:.4f}")
print(f"10-90 percent width at {cold:.1f} K = {width:.4f} T")
print(f"Thermal energy at {cold:.1f} K = {K_B * cold * 1e3:.3f} ueV")
print(f"Rough g along bond = {g_par:.3f}; across bond = {g_perp:.3f}")
print(f"Bond tilt from field = {np.degrees(tilt):.3f} degrees")
print(f"Effective g along field = {g_along:.5f}")
print(f"Minimum-gap field with tilted g = {B_tilt:.4f} T")
print(f"Minimum gap from tilted g = {gap_tilt * 1e3:.3f} ueV")
print(f"Same gap as field width = {gap_tilt / (g * MU_B):.4f} T")
print(f"Ground-state <Sz> at that gap = {spin_tilt:.3f}")
print(f"Estimated antisymmetric exchange D = {D * 1e3:.3f} ueV")
print(f"Minimum gap from D = {gap_D * 1e3:.3f} ueV")
print(f"Rough hyperfine splitting = {hyperfine_field * 1e3:.1f} mT")
print(f"Hyperfine coupling A = {A * 1e3:.3f} ueV")
print(f"Minimum gap from A = {gap_A * 1e3:.3f} ueV")
print(f"Rough separation = {separation * 1e9:.2f} nm")
print(f"Dipole coupling d = {dipole * 1e3:.4f} ueV")
print(f"Dipole shift, axis along field = {shifts[0] * 1e3:.3f} mT")
print(f"Dipole shift, axis across field = {shifts[1] * 1e3:.3f} mT")
print(f"Diamagnetic energy scale = {diamagnetic * 1e3:.3f} ueV")
print("no test failed")
```

Output:

```
Input gap J = 1.000 meV; g = 2.000
Bohr magneton = 0.0578838 meV/T
Zeeman energy per tesla, g muB = 0.115768 meV/T
Crossing field from formula = 8.6380 T
Crossing field, spin diagonalisation = 8.6380 T
Crossing field, electron model = 8.6380 T
J in atomic units = 3.674932e-05 hartree
Atomic unit of magnetic field = 2.350518e+05 T
Levels in meV: singlet, triplet m=-1, m=0, m=+1
  B = 0.0000 T: -0.7500, 0.2500, 0.2500, 0.2500
  B = 4.0000 T: -0.7500, -0.2131, 0.2500, 0.7131
  B = 8.6380 T: -0.7500, -0.7500, 0.2500, 1.2500
  B = 12.0000 T: -0.7500, -1.1392, 0.2500, 1.6392
Rough input U = 0.500 eV
Hopping giving the chosen J: t = 11.192 meV
Electron-model gap = 1.000000 meV
Doubly occupied weight in singlet = 0.199 percent
Temperature equivalent J/k = 11.605 K
Polarisation -<Sz> at Bc, 0.1 K = 0.5000
Polarisation -<Sz> at Bc, 4.2 K = 0.4818
Polarisation -<Sz> at Bc, 300.0 K = 0.0191
10-90 percent width at 0.1 K = 0.3271 T
Thermal energy at 0.1 K = 8.617 ueV
Rough g along bond = 2.001; across bond = 2.009
Bond tilt from field = 35.264 degrees
Effective g along field = 2.00367
Minimum-gap field with tilted g = 8.6221 T
Minimum gap from tilted g = 2.662 ueV
Same gap as field width = 0.0230 T
Ground-state <Sz> at that gap = -0.499
Estimated antisymmetric exchange D = 4.000 ueV
Minimum gap from D = 2.828 ueV
Rough hyperfine splitting = 15.0 mT
Hyperfine coupling A = 1.737 ueV
Minimum gap from A = 1.228 ueV
Rough separation = 1.00 nm
Dipole coupling d = 0.2147 ueV
Dipole shift, axis along field = -0.927 mT
Dipole shift, axis across field = 0.464 mT
Diamagnetic energy scale = 0.410 ueV
no test failed
```
